Dear colleague,

For two electrons in a spin singlet, the Kohn–Sham (KS) potential that reproduces a given time-dependent density can be written down explicitly. I derive it here and evaluate it for a one-dimensional Li$^+$ model in a superposition of two singlets.

## Premises and conventions

I use atomic units, $\hbar=m_e=e^2/(4\pi\varepsilon_0)=1$. All potentials are potential energies of an electron, and $\mathbf j$ is a particle current density. I assume:

1. The density $n(\mathbf r,t)$ integrates to 2, is positive and is smooth in space and time. There is no magnetic field.
2. The KS state is a singlet determinant with one doubly occupied orbital $\varphi$, so $n=2|\varphi|^2$. Its initial phase is chosen so that the initial $\partial_t n$ is also reproduced.
3. Densities and currents vanish at infinity fast enough for the surface terms below to vanish.

## From the orbital to the potential

The density fixes the modulus of the orbital, which leaves a real phase $\alpha$:

$$\varphi=\sqrt{n/2}\;e^{i\alpha},\qquad i\,\partial_t\varphi=\left(-\tfrac12\nabla^2+v_s\right)\varphi .$$

Since $n>0$, we may divide by $\varphi$:

$$v_s=\frac{i\,\partial_t\varphi}{\varphi}+\frac{\nabla^2\varphi}{2\varphi}.$$

The two quotients are

$$\frac{i\,\partial_t\varphi}{\varphi}=\frac{i\,\partial_t n}{2n}-\partial_t\alpha,$$

$$\frac{\nabla^2\varphi}{\varphi}=\frac{\nabla^2\sqrt n}{\sqrt n}-|\nabla\alpha|^2+i\left(\nabla^2\alpha+\frac{\nabla n\cdot\nabla\alpha}{n}\right).$$

The bracket equals $\nabla\cdot(n\nabla\alpha)/n$. A real $v_s$ therefore requires the imaginary part to vanish:

$$\nabla\cdot(n\nabla\alpha)=-\partial_t n .$$

The real part is the potential:

$$\boxed{\,v_s=\frac{\nabla^2\sqrt n}{2\sqrt n}-\frac{|\nabla\alpha|^2}{2}-\partial_t\alpha\,}$$

Conversely, if $\alpha$ solves the phase equation, these steps run backwards: $\varphi$ obeys the KS equation with this $v_s$ and has density $n$.

The phase is unique up to a function of time. Let $\chi$ be the difference of two solutions, so $\nabla\cdot(n\nabla\chi)=0$. Multiplying by $\chi$ and integrating by parts gives $\int n|\nabla\chi|^2\,d\mathbf r=0$. With $n>0$, $\chi$ depends on $t$ alone, and it shifts $v_s$ by the spatially constant amount $-\dot\chi(t)$.

## One dimension

The phase equation now integrates directly. With $j\to0$ at $x\to-\infty$,

$$j(x,t)=-\int_{-\infty}^{x}\partial_t n(x',t)\,dx',\qquad \partial_x\alpha=u=\frac jn .$$

The interacting current obeys the same continuity equation and boundary condition, so it equals the KS current. Choosing $\alpha(0,t)=0$ fixes the free constant:

$$v_s(x,t)=\frac{\partial_x^2\sqrt n}{2\sqrt n}-\frac{u^2}{2}-\int_0^x\partial_t u(x',t)\,dx' .$$

Call the first term $Q$. Differentiation removes the constant and gives the KS force,

$$-\partial_xv_s=-\partial_xQ+\partial_tu+u\,\partial_xu .$$

The last two terms are the acceleration of the fluid element at $x$. For a static density with $u=0$ they vanish, so $-\partial_xQ$ is the force that would hold the instantaneous density at rest.

## Exchange, correlation and memory

Let $w$ be the electron–electron interaction and $v_H(x)=\int n(x')w(x-x')\,dx'$. Each spin has one occupied orbital, so the Fock exchange operator acts on it as

$$-\varphi(x)\int|\varphi(x')|^2w(x-x')\,dx'=-\tfrac12v_H(x)\,\varphi(x).$$

The local exchange potential with this action is $v_x=-v_H/2$. From $v_s=v_{ext}+v_H+v_x+v_c$ it follows that

$$v_c=v_s-v_{ext}-\tfrac12v_H ,$$

up to a function of time.

In one dimension, $v_s$ at time $t$ needs $n$, $\partial_tn$ and $\partial_t^2n$ at that time, while $v_H$ needs $n$ at that time. Any dependence of $v_c$ on earlier densities, when it is regarded as a functional of the density and the initial states, therefore enters through $v_{ext}$.

## The Li$^+$ model

Take nuclear charge $Z=3$ and an assumed softening length of 1 $a_0$ for both interactions:

$$v_{ext}(x)=-\frac{Z}{\sqrt{x^2+1}},\qquad w(x)=\frac1{\sqrt{x^2+1}} .$$

Let $\Psi_0$ be the lowest singlet of even parity and $\Psi_1$ the lowest singlet of odd parity, both real and normalised, with $\omega=E_1-E_0$. The prepared spatial state is

$$\Psi=\frac{\Psi_0e^{-iE_0t}+\Psi_1e^{-iE_1t}}{\sqrt2}.$$

Integrating $2|\Psi|^2$ over one coordinate gives $n=\bar n(x)+m(x)\cos\omega t$, where

$$\bar n=\int(\Psi_0^2+\Psi_1^2)\,dy,\qquad m=2\int\Psi_0\Psi_1\,dy .$$

Continuity then gives

$$j=\omega J(x)\sin\omega t,\qquad J(x)=\int_{-\infty}^{x}m(x')\,dx' .$$

By parity $\bar n$ is even and $m$ is odd. At the nucleus, $x=0$, we thus have $m=0$, $\bar n'=0$ and $\partial_tn=0$. Write $\theta=\omega t$ and evaluate every function below at $x=0$. Since $\partial_xu=-\omega\sin\theta\,J\,m'\cos\theta/\bar n^2$ there,

$$\partial_tu+u\,\partial_xu=\frac{\omega^2J\cos\theta}{\bar n}\left(1-\frac{J\,m'\sin^2\theta}{\bar n^2}\right).$$

For the static part, use $Q=n''/(4n)-n'^2/(8n^2)$, which follows from differentiating $\sqrt n$ twice. One more derivative gives

$$-\partial_xQ=-\frac{m'''\cos\theta}{4\bar n}+\frac{m'\bar n''\cos\theta}{2\bar n^2}-\frac{m'^3\cos^3\theta}{4\bar n^3}.$$

The Hartree slope is

$$\partial_xv_H=\cos\theta\int\frac{m(x')\,x'}{(x'^2+1)^{3/2}}\,dx' .$$

The external force vanishes at $x=0$, so the correlation force is $-\partial_xv_c=-\partial_xv_s+\tfrac12\partial_xv_H$.

## Numbers

I diagonalised the two-electron Hamiltonian in $s=(x_1+x_2)/\sqrt2$ and $d=(x_1-x_2)/\sqrt2$. The kinetic energy keeps its form, $-\tfrac12(\partial_s^2+\partial_d^2)$. Singlets are even in $d$, and their parity is their parity in $s$.

The basis consists of sinc functions at half-integer multiples of a spacing of 0.55 $a_0$, with 10 points on each positive half-axis; parity supplies the negative half. The potentials are diagonal at the points. Spatial derivatives are those of the sinc expansion, and integrals are lattice sums. The results below belong to this discretised model.

The excitation energy is $\omega=$ 0.862 $E_h$, or 23.5 eV. I choose the sign of $\Psi_1$ so that the electrons are displaced towards positive $x$ at $t=0$. Then $\bar n(0)=$ 0.878 $a_0^{-1}$.

The half-line integral of $m$, done by the trapezoidal rule with its Euler–Maclaurin end terms, gives $J(0)=$ −0.429. The current of the wave function supplies a second route,

$$\omega J(0)=\int(\Psi_1\partial_x\Psi_0-\Psi_0\partial_x\Psi_1)\,dy\Big|_{x=0},$$

which gives $J(0)=$ −0.429.

The forces at the nucleus, in $E_h/a_0$, are:

| Contribution at $x=0$ | $\omega t=0$ | $\omega t=\pi/4$ |
|---|---:|---:|
| Static part, $-\partial_xQ$ | 0.159 | 0.140 |
| Acceleration, $\partial_tu+u\,\partial_xu$ | −0.363 | −0.299 |
| KS force, $-\partial_xv_s$ | −0.204 | −0.159 |
| Hartree plus exchange, $-\tfrac12\partial_xv_H$ | −0.124 | −0.0875 |
| Correlation, $-\partial_xv_c$ | −0.0797 | −0.0713 |

At $t=0$ the current vanishes everywhere, yet the density is about to move back towards negative $x$. A potential built to hold that same density at rest would give the first row. The exact KS force differs from it by $\omega^2J/\bar n=$ −0.363 $E_h/a_0$, or −18.6 eV/Å. This difference comes from $\partial_t^2n$, which a snapshot of the density does not contain.